# Saturation current of a metal-semiconductor contact by thermionic emission

**The contact.** A metal touches an n-type semiconductor. At the interface, the conduction-band edge lies an energy $\phi=0.70$ eV above the Fermi level of the metal. The temperature is $T=300$ K, and the Richardson constant of the contact is given as $A=112$ A cm$^{-2}$ K$^{-2}$.

Use the following model throughout.

- The conduction band is parabolic and isotropic with mass $m$, so an electron of momentum $\mathbf p$ at the interface has energy $\phi+p^2/2m$ above the metal Fermi level.
- Every electron that reaches the interface crosses it. There is no reflection and no tunnelling through the barrier.
- The supply of electrons through the depletion layer is fast enough that emission over the barrier limits the current.
- The barrier $\phi$ does not depend on the applied voltage.

The $x$ axis points from the semiconductor to the metal, and $q>0$ is the elementary charge.

## Part (a)

**Question.** In equilibrium, equal electron currents cross the interface in the two directions. Derive the magnitude $J_s$ of either one per unit area, for $\phi\gg kT$, and express the Richardson constant through $m$ and fundamental constants.

**Answer.** With two spin states, there are $2\,d^3p/h^3$ states per unit volume in the momentum element $d^3p$. Each is occupied with the Fermi probability

$$f=\frac{1}{e^{u}+1},\qquad u=\frac{\phi+p^2/2m}{kT}.$$

Electrons with velocity $v_x=p_x/m>0$ move towards the metal. In unit time, those within a distance $v_x$ of the interface cross it, so each momentum element contributes its density times $v_x$. Multiplying by the charge and summing gives

$$J_s=\frac{2q}{h^3}\int_{p_x>0}\frac{p_x}{m}\,f\,d^3p .$$

Since $u\ge\phi/kT\gg1$, the 1 in the denominator of $f$ can be dropped, and $f\approx e^{-u}$. The exponential then factorizes:

$$J_s=\frac{2q}{h^3}\,e^{-\phi/kT}\,I_x I_y I_z .$$

The two transverse integrals are Gaussian and run over all momenta:

$$I_y=I_z=\int_{-\infty}^{\infty}e^{-p_y^2/2mkT}\,dp_y=\sqrt{2\pi mkT},\qquad I_yI_z=2\pi mkT .$$

In the normal integral, put $\varepsilon=p_x^2/2m$, so that $d\varepsilon=(p_x/m)\,dp_x$:

$$I_x=\int_0^\infty\frac{p_x}{m}\,e^{-p_x^2/2mkT}\,dp_x=\int_0^\infty e^{-\varepsilon/kT}\,d\varepsilon=kT .$$

The product $I_xI_yI_z$ is $2\pi m(kT)^2$, and therefore

$$J_s=A\,T^2e^{-\phi/kT},\qquad A=\frac{4\pi q m k^2}{h^3}.$$

One factor of $T$ comes from the width of the transverse momentum distribution, the other from the normal motion. The exponential is the occupation of a state at the band edge.

## Part (b)

**Question.** Evaluate $J_s$ for the given contact. What mass $m$ does the given Richardson constant correspond to?

**Answer.** In SI units the data are

$$A=112\times10^4=1.120\times10^{6}\ \text{A m}^{-2}\,\text{K}^{-2},$$

$$\phi=0.70\times1.602177\times10^{-19}=1.12152\times10^{-19}\ \text{J},$$

$$kT=1.380649\times10^{-23}\times300=4.14195\times10^{-21}\ \text{J}.$$

The exponent and the exponential are

$$\frac{\phi}{kT}=27.0772,\qquad e^{-\phi/kT}=1.7399\times10^{-12}.$$

The prefactor is $AT^2=1.120\times10^6\times300^2=1.0080\times10^{11}$ A m$^{-2}$. Hence

$$J_s=1.0080\times10^{11}\times1.7399\times10^{-12}=0.1754\ \text{A m}^{-2}=1.754\times10^{-5}\ \text{A cm}^{-2}.$$

A direct numerical sum of the Fermi-Dirac flux over momentum gives the same value, as the numerical output shows.

Since $A$ is proportional to $m$, the mass follows from the free-electron value $4\pi q m_ek^2/h^3=1.2017\times10^6$ A m$^{-2}$ K$^{-2}$:

$$\frac{m}{m_e}=\frac{1.120}{1.2017}=0.932 .$$

This is the mass of an isotropic band that would produce the given constant. In a real contact, an anisotropic band or partial reflection at the interface also enters the Richardson constant, so this number should not be read as a measured band mass.

## Part (c)

**Question.** Show that the result of part (a) equals $q n\bar v/4$, where $n$ is the equilibrium electron density at the interface and $\bar v$ the mean speed. Evaluate $n$ and $\bar v$.

**Answer.** The density counts all directions of motion, so each of the three momentum integrals is a full Gaussian:

$$n=\frac{2}{h^3}(2\pi mkT)^{3/2}e^{-\phi/kT}.$$

The mean speed in the same distribution is

$$\bar v=\frac{\int_0^\infty v^3e^{-mv^2/2kT}dv}{\int_0^\infty v^2e^{-mv^2/2kT}dv}
=\frac{2(kT/m)^2}{\sqrt{\pi/2}\,(kT/m)^{3/2}}=\sqrt{\frac{8kT}{\pi m}} .$$

Now divide the current of part (a) by $qn$. The factors $2/h^3$ and $e^{-\phi/kT}$ cancel:

$$\frac{J_s}{qn}=\frac{2\pi mkT\cdot kT}{(2\pi mkT)^{3/2}}=\frac{kT}{\sqrt{2\pi mkT}}=\sqrt{\frac{kT}{2\pi m}}=\frac14\sqrt{\frac{8kT}{\pi m}}=\frac{\bar v}{4}.$$

The factor $1/4$ is a product of two halves: half of the electrons move towards the metal, and their mean normal velocity is half the mean speed.

For the present contact, $n=3.928\times10^{13}$ m$^{-3}$ and $\bar v=1.115\times10^5$ m/s, which gives

$$\frac{qn\bar v}{4}=\frac{1.6022\times10^{-19}\times3.928\times10^{13}\times1.115\times10^{5}}{4}=0.175\ \text{A m}^{-2}.$$

The electrons are fast. The current is small because very few of them are found at the top of the barrier.

## Part (d)

**Question.** A voltage $V$ now raises the Fermi level of the semiconductor by $qV$ above that of the metal. Find the net current density $J(V)$, counted positive when the net electron flow is from semiconductor to metal. Explain why $J_s$ is called the saturation current, and evaluate $J$ at $V=+0.1$ V and $V=-0.2$ V.

**Answer.** Electrons arriving from the semiconductor are distributed according to the semiconductor's Fermi level. This level stays flat up to the interface because the supply through the depletion layer is assumed not to limit the current. Measured from it, the barrier top lies at $\phi-qV$. As long as $\phi-qV\gg kT$, part (a) applies with this smaller energy:

$$J_{\text{s}\to\text{m}}=AT^2e^{-(\phi-qV)/kT}=J_s\,e^{qV/kT}.$$

Electrons arriving from the metal still face the barrier $\phi$, so $J_{\text{m}\to\text{s}}=J_s$. The difference is

$$J(V)=J_s\left(e^{qV/kT}-1\right).$$

There are three regimes.

- For $|qV|\ll kT$, expanding the exponential to first order gives $J\approx J_s\,qV/kT$. The contact is ohmic, with resistance times area equal to $kT/(qJ_s)$.
- For $qV\gg kT$, the current grows as $e^{qV/kT}$, as long as $\phi-qV\gg kT$ still holds.
- For $-qV\gg kT$, the flow from the semiconductor dies out and $J\to-J_s$. What remains is the emission from the metal, which the voltage does not change. The reverse current saturates at $J_s$.

With $kT/q=0.025852$ V, the two requested values are

$$J(+0.1\ \text{V})=0.17538\,(e^{3.868}-1)=8.217\ \text{A m}^{-2},$$

$$J(-0.2\ \text{V})=0.17538\,(e^{-7.736}-1)=-0.1753\ \text{A m}^{-2}.$$

At $-0.2$ V, the reverse current is within 0.05 % of its limit.

The saturation depends on the assumption of a fixed barrier. If the electric field at the interface lowers the barrier by $\Delta\phi$, the emission from the metal is multiplied by $e^{\Delta\phi/kT}$. A lowering that grows with reverse voltage then makes the reverse current keep rising.

## Part (e)

**Question.** The saturation current of this contact is quoted as "near $1.7\times10^{-5}$ A cm$^{-2}$". Judge this statement. Include the sensitivity of $J_s$ to $\phi$, to $T$ and to the rounding of $kT$.

**Answer.** The computed value, $1.754\times10^{-5}$ A cm$^{-2}$, is 3.2 % above the quoted one. "Near" is justified, but correct rounding to two digits gives $1.8\times10^{-5}$ A cm$^{-2}$.

To see what such a difference means, take the logarithm, $\ln J_s=\ln A+2\ln T-\phi/kT$, and differentiate with $A$ held fixed:

$$\frac{\partial\ln J_s}{\partial\phi}=-\frac1{kT},\qquad
\frac{\partial\ln J_s}{\partial T}=\frac2T+\frac{\phi}{kT^2}=\frac1T\left(2+\frac{\phi}{kT}\right).$$

*Barrier.* Raising $\phi$ by 0.01 eV multiplies $J_s$ by $e^{-0.01/0.025852}=0.679$. If the stated 0.70 eV is known to $\pm0.005$ eV, the current is uncertain by a factor $\sqrt{0.679}=0.82$ downwards and $1/0.82\approx1.2$ upwards. A barrier of 0.7008 eV, higher by 0.8 meV, would give the quoted current. Barrier data of this precision cannot distinguish 1.7 from 1.8.

*Temperature.* The slope is $(2+27.077)/300=0.0969$ K$^{-1}$. One kelvin more multiplies $J_s$ by 1.101. Of the 29.08 in the numerator, only 2 comes from the factor $T^2$; the exponential supplies the rest.

*Rounding of $kT$.* If $AT^2$ is kept and only the $kT$ in the exponent is changed, then $d\ln J_s=(\phi/kT)\,d\ln(kT)$. A relative error in $kT$ is therefore magnified about 27 times. Rounding 0.025852 eV correctly to 0.0259 eV gives $1.844\times10^{-5}$ A cm$^{-2}$, about 5 % above the computed value. Cutting it off at 0.0258 eV gives $1.661\times10^{-5}$ A cm$^{-2}$, about 5 % below, which rounds to the quoted figure. Three digits in $kT$ do not secure two digits in $J_s$.

## Part (f)

**Question.** Part (a) replaced the Fermi function by an exponential. Find the leading relative correction to $J_s$. Evaluate it for the given contact and for a low barrier $\phi=3kT$.

**Answer.** For $u>0$, the Fermi function has the geometric expansion

$$\frac1{e^u+1}=\frac{e^{-u}}{1+e^{-u}}=e^{-u}-e^{-2u}+e^{-3u}-\dots$$

The term $e^{-ju}$ is the Boltzmann factor at temperature $T/j$. The momentum integral is proportional to the square of the temperature, so this term contributes $e^{-j\phi/kT}/j^2$ in place of $e^{-\phi/kT}$. Dividing by the first term gives

$$\frac{J_{\text{Fermi}}}{AT^2e^{-\phi/kT}}=1-\frac{e^{-\phi/kT}}4+\frac{e^{-2\phi/kT}}9-\dots$$

The correction is negative because the Fermi function lies below the exponential: no state can hold more than one electron.

For $\phi=0.70$ eV, the leading correction has relative size $4.3\times10^{-13}$ and is negligible. For $\phi=3kT$, the first two terms give $1-e^{-3}/4=0.98755$, while the numerical sum with the full Fermi function gives 0.98782. The difference, $0.00027$, is close to the next term, $e^{-6}/9\approx0.00028$; the term after that, $-e^{-9}/16\approx-0.00001$, accounts for the remaining gap. Even at this low barrier, the exponential form overestimates the emission by little more than 1 %. For the contact of this question, the precision of $J_s$ is limited by the barrier height, the temperature and the assumptions of the model, not by the use of Boltzmann statistics.

## Computed values

```
barrier phi                     = 0.70 eV
barrier phi in SI               = 1.12152e-19 J
temperature T                   = 300 K
Richardson constant, given      = 112 A cm^-2 K^-2
Richardson constant in SI       = 1.120e+06 A m^-2 K^-2
Boltzmann constant k            = 1.380649e-23 J/K
elementary charge q             = 1.602177e-19 C
Planck constant h               = 6.626070e-34 J s
free-electron Richardson const. = 1.2017e+06 A m^-2 K^-2
equivalent mass m/m_e           = 0.9320
kT                              = 4.14195e-21 J
kT in eV                        = 0.025852 eV
phi/kT                          = 27.0772
exp(-phi/kT)                    = 1.7399e-12
A T^2                           = 1.0080e+11 A/m^2
J_s, formula                    = 1.7538e-01 A/m^2
J_s, summed flux                = 1.7538e-01 A/m^2
J_s, formula, converted         = 1.754e-05 A/cm^2
J_s relative to 1.7e-5 A/cm^2   = 1.0316
degeneracy correction size      = 4.3e-13
flux ratio exact/formula, 3 kT  = 0.98782
1 - exp(-3)/4                   = 0.98755
interface electron density n    = 3.9283e+13 m^-3
mean speed v                    = 1.1146e+05 m/s
net J at V = +0.1 V             = 8.2174e+00 A/m^2
net J at V = -0.2 V             = -1.7530e-01 A/m^2
d ln J_s/dT                     = 0.09692 1/K
J_s factor for T + 1 K          = 1.1014
J_s factor for phi + 0.01 eV    = 0.6792
barrier giving 1.7e-5 A/cm^2    = 0.70081 eV
J_s with kT = 0.0258 eV         = 1.661e-05 A/cm^2
J_s with kT = 0.0259 eV         = 1.844e-05 A/cm^2
```
